# Luttinger hole levels in a hard-wall cylindrical wire at zero axial wavevector: test program

```python
"""
Hole levels of a hard-wall cylindrical wire, spherical four-band Luttinger model.

Result under test: at zero axial wavevector the spin-3/2 components split into
block A = (3/2, -1/2) and block B = (1/2, -3/2). With orbital numbers n, n+2:
  A: Jn(xh) Jn+2(xl) + 3 Jn(xl) Jn+2(xh) = 0,   Fz = n + 3/2
  B: 3 Jn(xh) Jn+2(xl) + Jn(xl) Jn+2(xh) = 0,   Fz = n + 1/2
xh = sqrt(e/(g1-2gs)), xl = sqrt(e/(g1+2gs)), e = E R^2 / (hbar^2/2m0).
g1, gs: Luttinger parameters; R: wire radius; E: hole energy, positive.
Lengths are in units of R inside the solvers. Component order: 3/2,1/2,-1/2,-3/2.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import jv, jn_zeros, eval_jacobi, kve

# ---------- rough silicon parameters and wire size ----------
g1, g2, g3 = 4.3, 0.34, 1.45
split_meV = 44.0
radius_nm = 10.0
gs = (2 * g2 + 3 * g3) / 5
g_heavy, g_light = g1 - 2 * gs, g1 + 2 * gs
unit = const.hbar**2 / (2 * const.m_e) / const.e * 1e21   # meV nm^2
scale = unit / radius_nm**2                                # meV

# ---------- Hamiltonians as functions of the wavevector ----------
mj = np.array([1.5, 0.5, -0.5, -1.5])
Jz = np.diag(mj).astype(complex)
Jplus = np.diag(np.sqrt(15 / 4 - mj[1:] * (mj[1:] + 1)), 1).astype(complex)
Jx = (Jplus + Jplus.T) / 2
Jy = (Jplus - Jplus.T) / 2j
block_mask = np.array([[(i - j) % 2 == 0 for j in range(4)] for i in range(4)])


def luttinger(kx, ky, kz):
    kJ = kx * Jx + ky * Jy + kz * Jz
    k2 = kx**2 + ky**2 + kz**2
    return (g1 + 2.5 * gs) * k2 * np.eye(4) - 2 * gs * kJ @ kJ


def luttinger_uncoupled(kx, ky, kz):
    return luttinger(kx, ky, kz) * block_mask


pauli = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
orbital_L = np.zeros((3, 3, 3), complex)
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    orbital_L[a, b, c], orbital_L[a, c, b] = -1j, 1j
LS = sum(np.kron(orbital_L[a], pauli[a] / 2) for a in range(3))
split_projector = np.eye(6) / 3 - 2 * LS / 3      # 0 for j=3/2, 1 for j=1/2


def six_band(p1, p2, p3, split, axes=np.eye(3)):
    """p-orbital valence bands with spin; columns of axes are the wire axes."""
    def H(kx, ky, kz):
        k = axes @ np.array([kx, ky, kz], float)
        orb = 6 * p3 * np.outer(k, k)
        np.fill_diagonal(orb, (p1 - 2 * p2) * (k @ k) + 6 * p2 * k**2)
        return np.kron(orb, np.eye(2)) + split * split_projector
    return H


def expand(H, kz):
    """Coefficients of kx^2, ky^2, kx ky, kx, ky, 1 in a quadratic H."""
    H0 = H(0, 0, kz)
    xp, xm, yp, ym = H(1, 0, kz), H(-1, 0, kz), H(0, 1, kz), H(0, -1, kz)
    return ((xp + xm) / 2 - H0, (yp + ym) / 2 - H0,
            H(1, 1, kz) - xp - yp + H0, (xp - xm) / 2, (yp - ym) / 2, H0)


# ---------- Galerkin solver on the unit disc ----------
node, weight = np.polynomial.legendre.leggauss(60)
r = (node + 1) / 2
wr = weight / 2 * r


@lru_cache(maxsize=None)
def radial(m, size):
    """Orthonormal wall-vanishing radial functions and their k+, k- images."""
    M, x, f, df = abs(m), 2 * r**2 - 1, [], []
    for j in range(size):
        P = eval_jacobi(j, 2, M, x)
        dP = (j + M + 3) / 2 * eval_jacobi(j - 1, 3, M + 1, x) if j else 0 * x
        val = r**M * (1 - r**2) * P
        der = (M * r**(M - 1.0) * (1 - r**2) * P - 2 * r**(M + 1) * P
               + r**M * (1 - r**2) * dP * 4 * r)
        norm = np.sqrt(np.sum(wr * val**2))
        f.append(val / norm)
        df.append(der / norm)
    f, df = np.array(f), np.array(df)
    return f, df - m * f / r, df + m * f / r


def galerkin(H, kz, channels, size):
    """Matrix of H for channels = list of (component, orbital number)."""
    hxx, hyy, hxy, hx, hy, h0 = expand(H, kz)
    c_kk = (hxx + hyy) / 2
    c_pp = (hxx - hyy) / 4 + hxy / 4j
    c_mm = (hxx - hyy) / 4 - hxy / 4j
    c_p, c_m = hx / 2 + hy / 2j, hx / 2 - hy / 2j
    out = np.zeros((len(channels) * size,) * 2, complex)
    for a, (i, m) in enumerate(channels):
        f, up, down = radial(m, size)
        for b, (j, p) in enumerate(channels):
            if abs(p - m) > 2:
                continue
            g, gup, gdown = radial(p, size)
            if p == m:
                blk = h0[i, j] * np.eye(size) + c_kk[i, j] * (up * wr) @ gup.T
            elif p == m + 2:
                blk = c_mm[i, j] * (up * wr) @ gdown.T
            elif p == m - 2:
                blk = c_pp[i, j] * (down * wr) @ gup.T
            elif p == m + 1:
                blk = -1j * c_m[i, j] * (f * wr) @ gdown.T
            else:
                blk = -1j * c_p[i, j] * (f * wr) @ gup.T
            out[a * size:(a + 1) * size, b * size:(b + 1) * size] = blk
    assert np.allclose(out, out.conj().T, atol=1e-7 * np.abs(out).max())
    return out


def sector(H, kz, Fz, size=16):
    channels = [(i, int(round(Fz - mj[i]))) for i in range(4)]
    return np.linalg.eigh(galerkin(H, kz, channels, size))


# ---------- Bessel determinants ----------
def determinant(e, n, block, heavy=g_heavy, light=g_light):
    xh, xl = np.sqrt(e / heavy), np.sqrt(e / light)
    p = jv(n, xh) * jv(n + 2, xl)
    q = jv(n, xl) * jv(n + 2, xh)
    return p + 3 * q if block == "A" else 3 * p + q


def roots(n, block, top=200.0, heavy=g_heavy, light=g_light):
    grid = np.arange(1.0, top, 0.0731)
    val = determinant(grid, n, block, heavy, light)
    return [brentq(determinant, grid[i], grid[i + 1], xtol=1e-12,
                   args=(n, block, heavy, light))
            for i in np.nonzero(val[:-1] * val[1:] < 0)[0]]


# ---------- tests: bulk bands, decoupling, spherical projection ----------
k = np.array([0.7, -0.4, 0.9])
bulk = np.array([g_heavy] * 2 + [g_light] * 2) * (k @ k)
assert np.allclose(np.linalg.eigvalsh(luttinger(*k)), bulk)
P32 = np.linalg.eigh(split_projector)[1][:, :4]
proj = P32.conj().T @ six_band(g1, gs, gs, 0)(*k) @ P32
assert np.allclose(np.linalg.eigvalsh(proj), bulk)

off = ~block_mask
assert np.abs(luttinger(0.7, -0.4, 0)[off]).max() < 1e-13
off1, off2 = luttinger(0.7, -0.4, 0.3)[off], luttinger(0.7, -0.4, 0.6)[off]
assert np.abs(off1).max() > 0.1 and np.allclose(off2, 2 * off1)

# least-squares spherical fit to the cubic model, averaged over directions
num = den = 0.0
ct, wt = np.polynomial.legendre.leggauss(6)
for c, w in zip(ct, wt):
    for phi in np.arange(12) * np.pi / 6:
        s = np.sqrt(1 - c * c)
        d = (s * np.cos(phi), s * np.sin(phi), c)
        D = P32.conj().T @ six_band(0, 1, 1, 0)(*d) @ P32
        C = P32.conj().T @ six_band(0, g2, g3, 0)(*d) @ P32
        num += w * np.vdot(D, C).real
        den += w * np.vdot(D, D).real
assert abs(num / den - gs) < 1e-10

# ---------- test: Bessel spinors solve the differential equation ----------
amplitude = {("A", "l"): (3**0.5, 1), ("A", "h"): (1, -3**0.5),
             ("B", "l"): (1, 3**0.5), ("B", "h"): (3**0.5, -1)}
hxx, hyy, hxy = expand(luttinger, 0)[:3]
step, x0, y0, e_test = 1e-3, 0.37, 0.21, 30.0
for (block, branch), amp in amplitude.items():
    kk = np.sqrt(e_test / (g_heavy if branch == "h" else g_light))
    for n in (-3, -1, 0, 2):
        def spinor(x, y):
            rad, phi = np.hypot(x, y), np.arctan2(y, x)
            psi = np.zeros(4, complex)
            first = 0 if block == "A" else 1
            psi[first] = amp[0] * jv(n, kk * rad) * np.exp(1j * n * phi)
            psi[first + 2] = (amp[1] * jv(n + 2, kk * rad)
                              * np.exp(1j * (n + 2) * phi))
            return psi
        S = {(i, j): spinor(x0 + i * step, y0 + j * step)
             for i in (-1, 0, 1) for j in (-1, 0, 1)}
        dxx = (S[1, 0] + S[-1, 0] - 2 * S[0, 0]) / step**2
        dyy = (S[0, 1] + S[0, -1] - 2 * S[0, 0]) / step**2
        dxy = (S[1, 1] + S[-1, -1] - S[1, -1] - S[-1, 1]) / (4 * step**2)
        res = -(hxx @ dxx + hyy @ dyy + hxy @ dxy) - e_test * S[0, 0]
        assert np.abs(res).max() < 1e-4 * e_test * np.abs(S[0, 0]).max()

# ---------- test: complete spectrum of the four-component problem ----------
worst, compared = 0.0, 0
for Fz in (-1.5, -0.5, 0.5, 1.5, 2.5):
    direct = sector(luttinger, 0, Fz)[0]
    direct = direct[direct < 200]
    bessel = np.sort(roots(int(round(Fz - 1.5)), "A")
                     + roots(int(round(Fz - 0.5)), "B"))
    assert len(direct) == len(bessel)
    worst = max(worst, np.max(np.abs(direct / bessel - 1)))
    compared += len(direct)
    if abs(Fz) == 0.5:    # purely heavy level at a zero of J1
        assert np.min(np.abs(direct - g_heavy * jn_zeros(1, 1)[0]**2)) < 1e-6
assert worst < 1e-6

# vanishing band coupling: independent scalar levels
soft = roots(1, "A", 200, g1 - 1e-6, g1 + 1e-6)
scalar = np.sort(np.r_[jn_zeros(1, 5), jn_zeros(3, 5)])**2 * g1
assert np.allclose(soft, scalar[scalar < 200], rtol=1e-5)

# ---------- lowest doublets ----------
levels = sorted((e, n) for n in range(-8, 7) for e in roots(n, "B"))
e0, n0 = levels[0]
bound = g_heavy * jn_zeros(0, 1)[0]**2
assert n0 == 0 and e0 > bound
for e, n in levels[:5]:
    partner = roots(-n - 2, "A")
    assert min(abs(e - p) for p in partner) < 1e-8
gap = levels[1][0] - e0

# ---------- ground-state weights: Bessel spinor against eigenvector ----------
xh, xl = np.sqrt(e0 / g_heavy), np.sqrt(e0 / g_light)
c_l, c_h = 3**0.5 * jv(0, xh), -jv(0, xl)


def upper(s):
    return c_l * jv(0, xl * s) + c_h * 3**0.5 * jv(0, xh * s)


def lower(s):
    return c_l * 3**0.5 * jv(2, xl * s) - c_h * jv(2, xh * s)


assert abs(upper(1)) < 1e-9 and abs(lower(1)) < 1e-9
Wu = quad(lambda s: s * upper(s)**2, 0, 1)[0]
Wl = quad(lambda s: s * lower(s)**2, 0, 1)[0]
w_half, w_three = Wu / (Wu + Wl), Wl / (Wu + Wl)
vec = sector(luttinger, 0, 0.5)[1][:, 0]
w_direct = np.sum(np.abs(vec.reshape(4, -1))**2, axis=1)
assert np.allclose(w_direct, [0, w_half, 0, w_three], atol=1e-6)

# ---------- axial curvature of the ground subband ----------
q = 0.02
curv_full = (sector(luttinger, q, 0.5)[0][0] - e0) / q**2
curv_free = (sector(luttinger_uncoupled, q, 0.5)[0][0] - e0) / q**2
assert abs(curv_free - (w_half * g_light + w_three * g_heavy)) < 2e-3
assert curv_full < curv_free - 0.01

# ---------- neglected effects: split-off band and cubic warping ----------
axes110 = np.array([[0, 1, 1], [0, -1, 1], [2**0.5, 0, 0]]) / 2**0.5
assert np.allclose(axes110.T @ axes110, np.eye(3))


def six_ground(R, p2, p3, axes=np.eye(3), split=split_meV, mmax=6, size=7):
    u = unit / R**2
    channels = [(i, m) for i in range(6) for m in range(-mmax, mmax + 1)]
    H = six_band(g1, p2, p3, split / u, axes)
    return np.linalg.eigvalsh(galerkin(H, 0, channels, size))[0] * u


E0 = e0 * scale
far = six_ground(radius_nm, gs, gs, split=1e6 * scale, mmax=3, size=8)
assert abs(far / E0 - 1) < 1e-3          # remote split-off band: model regained
E_split = six_ground(radius_nm, gs, gs)
E_001 = six_ground(radius_nm, g2, g3)
E_110 = six_ground(radius_nm, g2, g3, axes110)
E_110_fine = six_ground(radius_nm, g2, g3, axes110, mmax=8, size=8)
assert abs(E_110 / E_110_fine - 1) < 2e-3
small_nm = 5.0
E0_small = e0 * unit / small_nm**2
E_split_small = six_ground(small_nm, gs, gs)
E_110_small = six_ground(small_nm, g2, g3, axes110)

# ---------- neglected effect: oxide penetration, one-band finite well ----------
barrier_meV, g_oxide = 4500.0, 1.0


def well(x):
    kap = np.sqrt((barrier_meV / scale - g1 * x * x) / g_oxide)
    return (g1 * x * jv(1, x) * kve(0, kap)
            - g_oxide * kap * kve(1, kap) * jv(0, x))


x_hard = jn_zeros(0, 1)[0]
well_shift = (brentq(well, 0.5, x_hard) / x_hard)**2 - 1
depth_nm = np.sqrt(g_oxide * unit / barrier_meV) * g1 / g_oxide
assert abs(well_shift - ((1 + depth_nm / radius_nm)**-2 - 1)) < 0.005

# ---------- neglected effects: temperature and hole charge ----------
kT = const.k * 300 / const.e * 1e3
thermal = sum((e - e0) * scale < kT for e, n in levels)
eps = 11.7 * const.epsilon_0
Rm = radius_nm * 1e-9
drop = quad(lambda s: const.e / (2 * np.pi * eps * s)
            * quad(lambda t: 2 * t / Rm**2, 0, s)[0], 0, Rm)[0]
assert abs(drop / (const.e / (4 * np.pi * eps)) - 1) < 1e-8
line_density = gap * scale * 1e-3 / drop            # per metre
sheet_density = line_density / (2 * np.pi * Rm)     # per square metre

# ---------- output ----------
print(f"gamma1, gamma2, gamma3 (rough Si): {g1}, {g2}, {g3}")
print(f"spherical gamma_s: {gs:.4f}")
print(f"gamma1-2gamma_s, gamma1+2gamma_s: {g_heavy:.4f}, {g_light:.4f}")
print(f"wire radius R: {radius_nm:.1f} nm")
print(f"hbar^2/2m0: {unit:.3f} meV nm^2")
print(f"energy unit hbar^2/(2 m0 R^2): {scale:.5f} meV")
print(f"levels compared with diagonalization: {compared}")
print(f"largest relative difference: {worst:.1e}")
print("lowest doublets (block B n, Fz; partner block A n; e; E):")
for e, n in levels[:5]:
    print(f"  B n={n}, Fz={n+0.5:+.1f}; A n={-n-2}; "
          f"e={e:.4f}; E={e*scale:.3f} meV")
print(f"lower bound (gamma1-2gamma_s) j01^2: e={bound:.4f}, "
      f"{bound*scale:.3f} meV")
print(f"ground xh, xl: {xh:.5f}, {xl:.5f}")
print(f"J0(xh), J2(xh): {jv(0,xh):.6f}, {jv(2,xh):.6f}")
print(f"J0(xl), J2(xl): {jv(0,xl):.6f}, {jv(2,xl):.6f}")
print(f"3 J0(xh) J2(xl): {3*jv(0,xh)*jv(2,xl):.6f}")
print(f"J0(xl) J2(xh): {jv(0,xl)*jv(2,xh):.6f}")
print(f"ground heavy/light amplitude ratio: {c_h/c_l:.4f}")
print(f"ground weight of mJ=+1/2: {w_half:.4f}")
print(f"ground weight of mJ=-3/2: {w_three:.4f}")
print(f"first gap: {gap*scale:.3f} meV")
print(f"m0/m_axial, blocks coupled: {curv_full:.3f}")
print(f"m0/m_axial, coupling removed: {curv_free:.3f}")
print(f"split-off energy (rough Si): {split_meV:.1f} meV")
print(f"R=10 nm ground, four-band spherical: {E0:.3f} meV")
print(f"R=10 nm ground, six-band spherical: {E_split:.3f} meV")
print(f"R=10 nm ground, six-band cubic [001]: {E_001:.2f} meV")
print(f"R=10 nm ground, six-band cubic [110]: {E_110:.2f} meV")
print(f"R=5 nm ground, four-band spherical: {E0_small:.2f} meV")
print(f"R=5 nm ground, six-band spherical: {E_split_small:.2f} meV")
print(f"R=5 nm ground, six-band cubic [110]: {E_110_small:.2f} meV")
print(f"oxide barrier (rough), oxide mass: {barrier_meV/1e3:.1f} eV, "
      f"{1/g_oxide:.1f} m0")
print(f"one-band wall displacement: {depth_nm:.3f} nm")
print(f"one-band level shift by penetration: {100*well_shift:.2f} %")
print(f"thermal energy at 300 K: {kT:.2f} meV")
print(f"four-band spherical doublets within kT of the ground level: {thermal}")
print(f"line density with potential drop = gap: {line_density/100:.2e} cm^-1")
print(f"same per wall area: {sheet_density/1e4:.2e} cm^-2")
print("every check passed")
```

Printed output:

```
gamma1, gamma2, gamma3 (rough Si): 4.3, 0.34, 1.45
spherical gamma_s: 1.0060
gamma1-2gamma_s, gamma1+2gamma_s: 2.2880, 6.3120
wire radius R: 10.0 nm
hbar^2/2m0: 38.100 meV nm^2
energy unit hbar^2/(2 m0 R^2): 0.38100 meV
levels compared with diagonalization: 30
largest relative difference: 3.1e-13
lowest doublets (block B n, Fz; partner block A n; e; E):
  B n=0, Fz=+0.5; A n=-2; e=18.8382; E=7.177 meV
  B n=-2, Fz=-1.5; A n=0; e=30.1972; E=11.505 meV
  B n=-1, Fz=-0.5; A n=-1; e=33.5923; E=12.799 meV
  B n=1, Fz=+1.5; A n=-3; e=46.8063; E=17.833 meV
  B n=-2, Fz=-1.5; A n=0; e=63.5232; E=24.202 meV
lower bound (gamma1-2gamma_s) j01^2: e=13.2319, 5.041 meV
ground xh, xl: 2.86941, 1.72757
J0(xh), J2(xh): -0.212661, 0.481812
J0(xl), J2(xl): 0.382033, 0.288516
3 J0(xh) J2(xl): -0.184068
J0(xl) J2(xh): 0.184068
ground heavy/light amplitude ratio: 1.0372
ground weight of mJ=+1/2: 0.9979
ground weight of mJ=-3/2: 0.0021
first gap: 4.328 meV
m0/m_axial, blocks coupled: 4.923
m0/m_axial, coupling removed: 6.304
split-off energy (rough Si): 44.0 meV
R=10 nm ground, four-band spherical: 7.177 meV
R=10 nm ground, six-band spherical: 6.973 meV
R=10 nm ground, six-band cubic [001]: 8.56 meV
R=10 nm ground, six-band cubic [110]: 6.28 meV
R=5 nm ground, four-band spherical: 28.71 meV
R=5 nm ground, six-band spherical: 26.04 meV
R=5 nm ground, six-band cubic [110]: 22.87 meV
oxide barrier (rough), oxide mass: 4.5 eV, 1.0 m0
one-band wall displacement: 0.396 nm
one-band level shift by penetration: -7.56 %
thermal energy at 300 K: 25.85 meV
four-band spherical doublets within kT of the ground level: 8
line density with potential drop = gap: 3.52e+05 cm^-1
same per wall area: 5.60e+10 cm^-2
every check passed
```
